# Repairing zone-centre acoustic modes by projecting noisy force constants

In a model crystal of cubic HfO$_2$, a random error of only 0.2 meV/Å in the computed forces gives the three zone-centre acoustic modes frequencies of $-30.8$, $9.7$ and $20.4$ cm$^{-1}$, where the minus sign denotes an imaginary frequency. All three should be zero. Over many such samples the optical modes, at 292 and 457 cm$^{-1}$, have an rms error of only 1.9 cm$^{-1}$. Why does the same noise hurt the acoustic modes so much more, and what is the smallest change to the data that restores both permutation symmetry and translation invariance?

## What the noise does

Let $F_{ij}(d)$ be the $3\times3$ matrix of force constants between atom $i$ of one cell and an atom of kind $j$ separated from it by the vector $d$. The list of ordered pairs $l=(i,j,d)$ has $L$ members. It includes the self pairs $(i,i,0)$, contains the reverse $(j,i,-d)$ of each pair, and connects all $n$ atoms of the cell. True harmonic constants obey two rules:

$$X_{ij}(d)=X_{ji}(-d)^T,\qquad \sum_{j,d}X_{ij}(d)=0 .$$

The first is permutation symmetry: a second derivative of the energy does not depend on the order of differentiation. The second is translation invariance: a rigid shift produces no force.

The example uses a fluorite cell with $a=5.1$ Å, central springs of 3.2 (Hf–O), 2.0 (O–O) and 2.0 eV/Å$^2$ (Hf–Hf), each between nearest pairs of its type only, and masses of 178.5 and 16.0 u, so that the cell mass is $M=210.5$ u. Pairs closer than 4.0 Å give $L=67$. The forces in the undisplaced crystal vanish by symmetry and are set to zero exactly. One-sided finite differences with a displacement of 0.010 Å then turn the force error into a noise

$$\sigma=\frac{2.0\times10^{-4}}{0.010}=0.020\ \text{eV/Å}^2,$$

taken as Gaussian and independent for each of the $9L=603$ matrix elements. The model is harmonic. With real forces, one-sided differences also carry an anharmonic error proportional to the displacement, which can be comparable with $\sigma$; central differences cancel this leading term.

Without permutation symmetry the computed $\omega^2$ can be complex, so first form the permutation average $S_{ij}(d)=\tfrac12[F_{ij}(d)+F_{ji}(-d)^T]$. At the zone centre the force-constant matrix is $C_{ij}=\sum_d S_{ij}(d)$ and the dynamical matrix is $C_{ij}/\sqrt{m_im_j}$, with eigenvalues $\omega^2$. A rigid translation is the normalized vector with components $\sqrt{m_i/M}$ on atom $i$. Between translations the dynamical matrix has the $3\times3$ block

$$\sum_{ij}\sqrt{\frac{m_i}{M}}\,\frac{C_{ij}}{\sqrt{m_im_j}}\,\sqrt{\frac{m_j}{M}}=\frac{W}{M},\qquad W=\sum_l S_l .$$

The true constants contribute nothing to $W$, which is therefore pure noise. Reversal only reorders the list, so $W=\tfrac12(G+G^T)$, where $G$ is the sum of all noise matrices and each of its elements has variance $L\sigma^2$. Diagonal elements of $W$ keep this variance. Off-diagonal ones average two independent numbers and have variance $L\sigma^2/2$. Hence

$$\langle\mathrm{tr}\,W^2\rangle=3L\sigma^2+6\,\frac{L\sigma^2}{2}=6L\sigma^2 .$$

The trace is the sum of three squared eigenvalues, so the mean square eigenvalue is $2L\sigma^2$. To first order in the noise,

$$(\omega^2)_{\rm rms}=\frac{\sigma\sqrt{2L}}{M}.$$

Here this is $0.020\times\sqrt{134}/210.5=1.10\times10^{-3}$ eV/(Å$^2$ u), or a frequency of 17.3 cm$^{-1}$. Diagonalizing 4000 noisy samples gives 17.25 cm$^{-1}$, against 17.29 cm$^{-1}$ from the formula.

The opening contrast follows. An optical frequency shifts by $\delta(\omega^2)/2\omega$, while an acoustic one becomes $\sqrt{|\delta(\omega^2)|}$, because it starts from zero. A change of $17.3^2$ cm$^{-2}$ in $\omega^2$ would move a mode at 292 cm$^{-1}$ by 0.5 cm$^{-1}$. The optical modes in fact suffer a larger change in $\omega^2$, because the light oxygens carry them. In the mode at 457 cm$^{-1}$ the two oxygens move oppositely and Hf is at rest. The same counting over the 38 O–O pairs gives $\sigma\sqrt{2\times38}/32=5.4\times10^{-3}$ eV/(Å$^2$ u), five times the acoustic value, yet a shift of only 1.6 cm$^{-1}$. The square root also makes better forces pay slowly: cutting the noise fourfold only halves the spurious frequency, and the samples give a factor of 2.00.

Since $W$ and $-W$ are equally probable, first-order theory gives 1.5 imaginary modes on average. The samples give 1.53, and 98% of them have at least one. Such a mode at the zone centre is thus no sign of an unstable crystal.

## Why correcting the self terms is not enough

The direct remedy subtracts each row sum from the self term:

$$Y_{ii}(0)=F_{ii}(0)-\sum_{j,d}F_{ij}(d),\qquad Y=F\ \text{otherwise}.$$

The rows of $Y$ now sum to zero, but permutation symmetry is still broken. Restoring it by averaging changes the row sums to

$$A_i=\tfrac12\sum_{j,d}Y_{ij}(d)+\tfrac12\sum_{j,d}Y_{ji}(-d)^T=\tfrac12\Big[\sum_{j,d}Y_{ji}(d)\Big]^T .$$

These are half the column sums, which nothing has set to zero. Their total over $i$ does vanish, because it is the total of all rows of $Y$. The translation block is therefore zero, but a coupling $B$ to the other $3n-3$ directions survives. With $O$ the block of those directions, the eigenvalue equations are

$$\lambda a=B^Tb,\qquad \lambda b=Ba+Ob .$$

The second gives $b=-(O-\lambda)^{-1}Ba$. Inserting it in the first and dropping $\lambda$ beside the much larger optical eigenvalues leaves

$$\lambda a\simeq-B^TO^{-1}B\,a .$$

If $O$ is positive definite and $B$ has rank three, there are exactly three negative eigenvalues. The quadratic form of the matrix equals $-a^TB^TO^{-1}Ba<0$ on the three-dimensional set $(a,-O^{-1}Ba)$, and $b^TOb>0$ on the $(3n-3)$-dimensional set $(0,b)$.

So this shortcut makes all three acoustic modes imaginary, as is found in each of the 4000 samples. In the first sample the frequencies are $-1.30$, $-0.63$ and $-0.42$ cm$^{-1}$, and the second-order formula reproduces them to the printed digits. The frequency corresponding to the rms $\omega^2$ falls from 17.3 to 1.5 cm$^{-1}$. It is now linear in $\sigma$, because $B$ is linear in $\sigma$ and $\lambda$ quadratic.

Reversing the order gives three zero eigenvalues, since the rows then sum to zero, but in general it breaks permutation symmetry again, and $\omega^2$ can be complex. After permutation averaging, $A_i$ may have an antisymmetric part, whereas a self term must be a symmetric matrix and cannot absorb it. In that case the correction has to reach the pairs between different atoms. If the constants are first averaged over the cubic symmetry of fluorite, each $A_i$ is a multiple of the unit matrix, and correcting the self terms satisfies both rules exactly; the general construction below is needed where symmetry is lower or is not imposed.

## The nearest admissible constants

For independent Gaussian errors of equal variance, the most probable constants are those that minimize the sum of squares $\sum_l\|X_l-F_l\|^2$ under both rules. The operation that replaces $X_{ij}(d)$ by $X_{ji}(-d)^T$ preserves this norm and gives the identity when applied twice. Its even and odd parts are therefore orthogonal. Since $S$ is the even part of $F$ and $X$ must be even,

$$\sum_l\|X_l-F_l\|^2=\sum_l\|X_l-S_l\|^2+\sum_l\|S_l-F_l\|^2 ,$$

and the last term is fixed. Add multipliers $2\Lambda_i$ for the row sums to half the first term. Stationarity requires

$$\sum_l\mathrm{tr}\big[(X_l-S_l+2\Lambda_i)^T\,\delta X_l\big]=0$$

for every even $\delta X$, where $i$ is the first atom of pair $l$. Thus the even part of the bracket vanishes. The even part of $2\Lambda_i$ is $\Lambda_i+\Lambda_j^T$, so

$$X_{ij}(d)=S_{ij}(d)-\Lambda_i-\Lambda_j^T .$$

The objective is strictly convex and the constraints are linear, so this stationary point is the unique minimum.

Let $N_{ij}$ count the listed pairs from $i$ to $j$, and let $D$ be the diagonal matrix with $D_i=\sum_jN_{ij}$. With $A_i$ now denoting the row sums of $S$, summing the last equation over $j$ and $d$ and setting the result to zero gives

$$D_i\Lambda_i+\sum_jN_{ij}\Lambda_j^T=A_i .$$

Transposition leaves the symmetric part of a $3\times3$ matrix unchanged and reverses the antisymmetric part. The equation splits into

$$(D+N)\Lambda^{s}=A^{s},\qquad (D-N)\Lambda^{a}=A^{a}.$$

These are two $n\times n$ systems, each solved for several right-hand sides. Their solvability follows from

$$x^T(D\pm N)x=\tfrac12\sum_{ij}N_{ij}(x_i\pm x_j)^2 .$$

With the plus sign, the self pairs contribute $2N_{ii}x_i^2>0$, so $D+N$ can be inverted. With the minus sign, the form vanishes only when all $x_i$ are equal, because the pairs connect all atoms. A solution then needs $\sum_iA_i^a=0$, which holds since $\sum_iA_i=W$ is symmetric. The undetermined common shift of $\Lambda^a_i$ by an antisymmetric matrix $K$ is harmless: it changes $X$ by $-(K+K^T)=0$.

For fluorite, in the order Hf, O, O,

$$N=\begin{pmatrix}13&4&4\\4&13&6\\4&6&13\end{pmatrix},\qquad D=\mathrm{diag}(21,23,23).$$

The eigenvalues of $D-N$ are 0, 12 and 16; those of $D+N$ are 30.0, 31.1 and 44.9. A separate projection of the first sample, by singular-value decomposition of the full list of constraints, agrees with the closed form to about $4\times10^{-14}$ eV/Å$^2$.

If the errors have unequal variances $v_l$, equal for a pair and its reverse, each square is divided by $v_l$. The same steps give $X_l=S_l-v_l(\Lambda_i+\Lambda_j^T)$, with $N_{ij}$ replaced by the sum of $v_l$ over pairs from $i$ to $j$. Among the pairs from $i$ to $j$, the translation correction is then proportional to $v_l$, so the better-determined constants are corrected less.

## How much is repaired

The projected matrix annihilates rigid translations, so the three acoustic frequencies vanish for any noise strength. In floating-point arithmetic the largest value over all samples is $1.1\times10^{-5}$ cm$^{-1}$. Its squared ratio to the highest optical frequency, $(1.1\times10^{-5}/457)^2\approx6\times10^{-16}$, is of the size of rounding error.

The translation step adds few constraints. Permutation supplies $9(L-n)/2+3n=297$ equations. Translation supplies $9n=27$, of which three are redundant because the antisymmetric part of $\sum_iA_i$ already vanishes. That leaves $603-321=282$ free directions. Projected isotropic noise keeps the fraction $\sqrt{282/603}=0.68$ of its rms size, as the samples confirm. Permutation alone leaves 0.71. In the sum of squares the translation step looks minor, yet the directions it removes include those that gave the acoustic modes their frequencies.

The optical modes gain too: their rms error falls from 1.9 to 1.2 cm$^{-1}$. To first order, an error $E$ in the zone-centre matrix shifts $\omega^2$ by $u^TEu$, with $u_i$ the atomic displacements of the normalized mode. Within a degenerate level, the modes must be chosen so that $E$ does not couple them. After projection, the part of $u$ common to all atoms no longer contributes. In the infrared mode the oxygens move together and Hf moves oppositely by only $32/178.5=0.18$ of their amplitude, so much of $u$ is common motion. This gives a mechanism for that mode; the quoted error averages over all six optical modes and does not separate them.

## What remains just off the zone centre

Zero frequency at $q=0$ does not guarantee a proper sound wave nearby. With phase factors $e^{iq\cdot d}$, the first surviving term in the acoustic block is

$$\frac{i}{M}\sum_\gamma q_\gamma T_\gamma,\qquad T_\gamma=\sum_l d_\gamma X_l .$$

Permutation symmetry gives $T_\gamma^T=\sum_l d_\gamma X_{ji}(-d)=-T_\gamma$, which makes $T_\gamma$ antisymmetric but not zero. For $q$ along $x$, let $|t|^2$ be the sum of the squares of the three independent elements of $T_x$. The eigenvalues of this term are $0$ and $\pm|t|q/M$. Coupling to the optical modes starts linearly in $q$ and so affects $\omega^2$ only at order $q^2$. One branch is therefore imaginary at small $q$.

Each independent element of $T_x$ is $\tfrac12\sum_l d_x(F_{l,\alpha\beta}-F_{l,\beta\alpha})$, with variance $\tfrac12\sigma^2\sum_ld_x^2$. The projection leaves it unchanged here, since in fluorite the vectors $d$ from $i$ to $j$ sum to zero. Thus $|t|_{\rm rms}=\sigma\sqrt{\tfrac32\sum_ld_x^2}=0.353$ eV/Å, and the samples agree.

In the first sample $|t|=0.310$ eV/Å. The imaginary branch extends to $q=0.0113$ Å$^{-1}$, about 0.9% of $2\pi/a$, and reaches $-1.0$ cm$^{-1}$. A coarse phonon mesh can miss it. As $q\to0$, however, $|\omega|/q$ grows as $q^{-1/2}$ for the two branches with eigenvalues $\pm|t|q/M$, so neither has a sound velocity.

Fluorite has inversion symmetry. Averaging each constant with its inverted partner pairs $d$ with $-d$ and cancels $T_\gamma$, while both original rules remain satisfied. In this sample $\omega^2$ then grows fourfold when $q$ doubles, and the slowest sound speed along $x$ is 3.18 km/s, as without noise. A polar phase has no inversion centre, so this average is unavailable there. Rotational invariance does the same work in any crystal whose atoms are at equilibrium: a rigid rotation produces no force, so $\sum_{j,d}X_{ij,\alpha\beta}(d)\,d_\gamma$ is symmetric in $\beta,\gamma$. Summed over $i$, $T_{\gamma,\alpha\beta}$ is then symmetric in $\beta,\gamma$ and antisymmetric in $\alpha,\beta$, which forces it to vanish. This third rule has to be added to the constraints; the closed form above does not contain it.

## Consequence for the permittivity

A static field pushes ion $i$ with force $eZ_i\mathcal E$, and the displacements follow from $C$. The mean ionic permittivity is

$$\varepsilon_{\rm ion}=\frac{e^2}{3\varepsilon_0V}\,\mathrm{tr}\,(Z^TC^{-1}Z).$$

Take Born charges of 5.6 for Hf and $-2.8$ for O, so that $\sum_iZ_i=0$. For the noise-free crystal the inverse acts on relative displacements only. Eight Hf–O springs hold the sublattices together with stiffness $K=\tfrac83\times3.2=8.53$ eV/Å$^2$. With $V=a^3/4=33.2$ Å$^3$ and $e^2/\varepsilon_0=181$ eV Å,

$$\varepsilon_{\rm ion}=\frac{181\times5.6^2}{33.2\times8.53}\approx20 .$$

Without the translation step, noise makes $C$ invertible, and a full inverse is possible but unsafe. Separate $C$ into uniform displacements, with block $W'=W/n$, and the rest, with block $O$ and coupling $B$, now without mass weighting. Neutral charges have a component $z$ only in the rest. Solving $W'a+B^Tb=0$ and $Ba+Ob=z$ gives

$$z^Tb=z^TO^{-1}z+g^T(W'-B^TO^{-1}B)^{-1}g,\qquad g=B^TO^{-1}z .$$

The last term is typically of order $\sigma$, but it grows without bound when a spurious acoustic eigenvalue approaches zero. The median error of $\varepsilon_{\rm ion}$ is 0.11 with the full inverse, and the 99th percentile in these samples is 5.8, or 29% of the value. Only about 40 of the 4000 samples lie beyond it, so this tail value is a rough estimate. The acoustic term by itself has a 99th percentile of 5.8. After projection $g=0$, and the response is solved in relative displacements. The two errors become 0.03 and 0.12. Most of this gain comes from leaving out the acoustic term: solving in relative displacements, even without the translation step, already removes the tail and most of the median error, and the projection adds a smaller improvement.

## The model and real hafnia

The lattice constant, the charges and the high-frequency permittivity $\varepsilon_\infty=5.0$ are round values in the regime of cubic HfO$_2$. The resulting static permittivity of 25 compares with roughly 20 for gate films. Such films are usually amorphous or polycrystalline, which breaks the assumption of a perfect cubic crystal; the gap of about 5 in the permittivity far exceeds the projected noise error.

A large omission is the long-range dipole field. At the first Hf–O shell outside the cutoff, 4.23 Å, its transverse force constant would be 0.60 eV/Å$^2$, thirty times $\sigma$. Real constants should not simply be cut there: the dipolar part, made to obey both rules itself, has to be separated and the short-range remainder projected. The macroscopic field also raises the longitudinal infrared mode from 292 to 655 cm$^{-1}$. It leaves the acoustic modes at zero only if the Born charges sum to zero. An excess of 0.05 $e$ on Hf gives a longitudinal acoustic frequency of 0.84 cm$^{-1}$ as $q\to0$, which no projection of the short-range constants removes.

At 400 K a classical estimate with the neighbours held fixed gives oxygen an rms displacement of 0.065 Å per axis, 3% of the bond length. This is a lower bound for the model, since the neighbours move too. The accompanying anharmonic shifts are not calculated here. Nor does the spring model contain the zone-boundary instability of pure cubic HfO$_2$, which is stable only at high temperature.

The $\sqrt L$ law also needs independent errors. If the net force is subtracted in each displaced calculation, as many codes do, and the list covers all atoms of the supercell, the rows already sum to zero and $W=0$. The data then behave as in the self-term shortcut, with three small imaginary frequencies linear in $\sigma$. An error common to all elements adds coherently, so $W$ grows as $L$. The projection removes such an error entirely, because it has the form $\Lambda_i+\Lambda_j^T$. With other correlations, such as an error shared by one shell of neighbours only, the projection still restores the zeros but is in general no longer the most probable correction. The full set of values is in the numerical output.

## Table of computed values

```
lattice constant 5.10 A, cutoff 4.00 A
springs Hf-O, O-O, Hf-Hf: 3.2 2.0 2.0 eV/A^2
masses Hf, O: 178.5 16.0 u; cell mass 210.5 u
Born charges Hf, O: 5.6 -2.8 e; eps_inf 5.0
force error 2.0e-04 eV/A, displacement 0.010 A
noise sigma 0.0200 eV/A^2; samples 4000
ordered pairs L 67; matrix elements 603
pair counts N, rows Hf O O: [[13, 4, 4], [4, 13, 6], [4, 6, 13]]
eigenvalues of D+N: [30.0, 31.072, 44.928]
eigenvalues of D-N: [0.0, 12.0, 16.0]
independent constraints 321, free dimension 282
closed form minus dense projection, max 4.1e-14 eV/A^2
rms error / raw, permutation only: 0.7117
rms error / raw, full projection: 0.6834
noise-free optical frequencies (1/cm): [292.4, 292.4, 292.4, 456.6, 456.6, 456.6]
--- sample 0, acoustic frequencies at zone centre (1/cm)
permutation only: -30.789 9.696 20.375
self-term shortcut: -1.302 -0.630 -0.424
shortcut, second-order law: -1.302 -0.630 -0.424
full projection, largest size: 7.3e-06
--- all samples
rms-law spurious frequency 17.29 1/cm
same measure, permutation only 17.25 1/cm
same measure, self-term shortcut 1.50 1/cm
largest size after projection 1.1e-05 1/cm
fraction with an imaginary mode, permutation only 0.9768
mean number of imaginary modes, permutation only 1.527
frequency ratio for 4x noise, permutation only 2.001
frequency ratio for 4x noise, shortcut 4.000
rms optical error, permutation only 1.908 1/cm
rms optical error, projected 1.216 1/cm
--- small q along x
rms |t|: law 0.3533, samples 0.3534 eV/A
sample 0 |t| 0.3099 eV/A
sample 0 imaginary branch ends at q 0.01129 1/A
that q / (2 pi/a) 0.00916
sample 0 deepest imaginary frequency -1.021 1/cm
slowest sound, noise-free 3.179 km/s
slowest sound, projected + inversion 3.180 km/s
--- ionic permittivity
noise-free ionic part 20.052, static total 25.052
sample 0: permutation only 20.166, projected 20.081
median |error|: permutation only 0.1119, projected 0.0314
99th percentile |error|: permutation only 5.839
99th percentile |error|: projected 0.117
99th percentile |acoustic term| 5.779
--- effects left out
TO 292.4, LO with macroscopic field 654.6 1/cm
charge-sum error 0.05 e gives acoustic 0.838 1/cm
first Hf-O shell outside cutoff 4.229 A
transverse dipolar constant there 0.597 eV/A^2
O site spring 8.267 eV/A^2
classical O rms displacement per axis, 400 K: 0.0646 A
that / Hf-O bond length 0.0292
```
